# Commutator DIIS, Anderson Mixing and GMRES in Hartree–Fock Iterations

A closed-shell Hartree–Fock calculation is circular: the Fock matrix is built from the occupied orbitals, and the occupied orbitals are its eigenvectors. The plain Roothaan iteration goes round the circle, keeping the last Fock matrix and discarding the rest. For water in the 6-31G basis (bond length 0.96 Å, angle 104.5°, 13 basis functions, 5 occupied and 8 virtual orbitals), started from the orbitals of the core Hamiltonian, it needs 40 updates of the density to bring the error defined below under $10^{-8}\,E_h$. The discarded matrices record how the error responds to changes of the density. Pulay's direct inversion in the iterative subspace (DIIS) uses them and reaches the same threshold after 12 updates.

## The error vector

Orbitals are real and units atomic; $i,j$ label occupied, $a,b$ virtual orbitals. With overlap matrix $S$ and coefficients $C$, $C^TSC=1$, set $D=C_oC_o^T$ (no factor 2) and

$$F(D)=h+G[D],\quad G=2J-K,\quad J_{pq}=\sum_{rs}(pq|rs)D_{rs},\quad K_{pq}=\sum_{rs}(pr|qs)D_{rs},$$

$$E=\operatorname{tr}D(h+F)+E_{\rm nuc}=2\operatorname{tr}Dh+\operatorname{tr}DG[D]+E_{\rm nuc}.$$

The symmetry of the integrals gives $\operatorname{tr}D_1G[D_2]=\operatorname{tr}D_2G[D_1]$, so $\delta E=2\operatorname{tr}F\,\delta D$. Rotate $C\to Ce^{\kappa}$ with $\kappa$ antisymmetric and nonzero in the occupied–virtual blocks. Orbital $i$ gains $\kappa_{ai}$ times orbital $a$, so in the orbital basis $\delta D_{ai}=\delta D_{ia}=\kappa_{ai}$. The trace picks up both elements, and $\partial E/\partial\kappa_{ai}=4F_{ai}$.

The elements $F_{ai}$ refer to orbitals that change every cycle, so those of different cycles cannot be added. A fixed basis cures this. Take any square $X$ with $X^TSX=1$ and define

$$e(F,D)=X^T(FDS-SDF)X .$$

For $X=C$, write $D=CnC^T$ with $n$ diagonal, 1 for occupied and 0 for virtual. Then $C^TFDSC=F^{\rm MO}n$, and $e_{pq}=F_{pq}(n_q-n_p)$. Hence $e_{ai}=F_{ai}=-e_{ia}$, while the occupied–occupied and virtual–virtual blocks vanish. Another choice $X'=XU$ has $U^TU=X'^TX^{-T}X^{-1}X'=X'^TSX'=1$, and $e'=U^TeU$. The Frobenius product $\langle e_1,e_2\rangle=\operatorname{tr}e_1^Te_2$ is therefore independent of $X$, and

$$\|e\|^2=2\sum_{ai}F_{ai}^2,\qquad \|e\|=\frac{\sqrt2}{4}\,\|\partial E/\partial\kappa\| .$$

At the core guess for water the finite-difference gradient has norm $7.284901\,E_h$, and $7.284901\times\sqrt2/4=2.575601\,E_h$, the computed $\|e\|$.

The condition $e=0$ means stationary, not minimal. For H$_2$ in STO-3G at 0.74 Å, $F$ has no element between $\sigma_g$ and $\sigma_u$ by symmetry, so $e=0$ both for $\sigma_g^2$ at $-1.1168\,E_h$ and for $\sigma_u^2$ at $+0.4626\,E_h$. A method that minimises $\|e\|$ has nothing in its target to tell these apart. Here the occupation rule does: at $\sigma_u^2$ the empty $\sigma_g$ level, $-0.107\,E_h$, lies below the occupied $\sigma_u$ level, $+0.223\,E_h$, so diagonalising $F$ and filling the lowest orbital leads to $\sigma_g^2$.

## Two vectors by hand

After two cycles there are pairs $(F_0,e_0)$ and $(F_1,e_1)$. Try $\bar F=c_0F_0+c_1F_1$. It contains $h$ with weight $c_0+c_1$, so this sum must be 1; then $\bar F=h+G[\bar D]=F(\bar D)$ with $\bar D=c_0D_0+c_1D_1$, because $G$ is linear. Model the error of the mixture as $\bar e=c_0e_0+c_1e_1$ and make it as short as possible. With $B_{ij}=\langle e_i,e_j\rangle$ and $c_0=1-c_1$,

$$\|\bar e\|^2=B_{00}-2c_1(B_{00}-B_{01})+c_1^2N,\qquad N=B_{00}-2B_{01}+B_{11}=\|e_1-e_0\|^2 .$$

Setting the derivative to zero gives $c_1=(B_{00}-B_{01})/N$, and inserting it,

$$\|\bar e\|^2=\frac{B_{00}N-(B_{00}-B_{01})^2}{N}=\frac{B_{00}B_{11}-B_{01}^2}{N}.$$

For water $B_{00}=6.633723$, $B_{01}=-4.311061$, $B_{11}=5.643213$ in $E_h^2$. Then $N=6.633723+8.622122+5.643213=20.899058$, $c_1=10.944784/20.899058=0.5237$ and $c_0=0.4763$. The minimum is $(37.43551-18.58525)/20.899058=0.90197$, with root $0.9497\,E_h$. The negative $B_{01}$ says that the first Roothaan step overshot; the two errors partly cancel. Diagonalising $\bar F$ gives a density with $\|e_2\|=0.509\,E_h$, against $2.183\,E_h$ from diagonalising $F_1$.

The formula fails when $N=0$, that is when $e_0=e_1$. It does not fail when $e_1$ is another multiple of $e_0$: then $B$ is singular and $\bar e=0$.

## The bordered system

For vectors $e_0,\dots,e_k$, minimise $c^TBc$ subject to $\mathbf 1^Tc=1$. With $L=c^TBc-2\lambda(\mathbf 1^Tc-1)$, $\partial L/\partial c=2Bc-2\lambda\mathbf 1=0$, and together with the constraint

$$\begin{pmatrix}B&-\mathbf 1\\-\mathbf 1^T&0\end{pmatrix}\begin{pmatrix}c\\ \lambda\end{pmatrix}=\begin{pmatrix}0\\-1\end{pmatrix}.$$

Row $i$ reads $\langle e_i,\bar e\rangle=\lambda$. Multiplying by $c_i$ and summing gives $\lambda=\|\bar e\|^2$. The solution is a minimum: for any $d$ with $\mathbf 1^Td=0$, $(c+d)^TB(c+d)=\lambda+2\lambda\mathbf 1^Td+d^TBd=\lambda+\|\sum_id_ie_i\|^2$. Each single vector is an allowed choice, so $\lambda\le\min_iB_{ii}$. If $B$ is invertible, $c=\lambda B^{-1}\mathbf 1$ and the constraint fixes $\lambda=1/(\mathbf 1^TB^{-1}\mathbf 1)$.

Invertible $B$ is not required. A null vector $(d,\mu)$ of the bordered matrix obeys $Bd=\mu\mathbf 1$ and $\mathbf 1^Td=0$. Then $d^TBd=0$, so $\sum d_ie_i=0$, so $Bd=0$ and $\mu=0$; conversely any $d\ne0$ with $\sum d_i=0$ and $\sum d_ie_i=0$ gives a null vector. The system is nonsingular if and only if the $e_i$ are affinely independent, meaning that the differences $e_i-e_0$ are linearly independent. The vectors $(1,0)$, $(0,1)$, $(-1,-1)$ have singular $B$ and the unique solution $c_i=1/3$, $\lambda=0$.

At the third cycle of water,

$$B=\begin{pmatrix}6.633723&-4.311061&1.156386\\-4.311061&5.643213&-0.644077\\1.156386&-0.644077&0.259040\end{pmatrix}E_h^2,$$

and the solution is $c=(-0.192593,\ 0.003346,\ 1.189247)$, $\lambda=0.083196\,E_h^2$. The last row of $Bc$ is $-0.222712-0.002155+0.308063=0.083196$, as required. A negative weight means extrapolation.

One cycle of commutator DIIS is thus: build $F_k=F(D_k)$ and $e_k$; stop if $\|e_k\|$ is small; solve the bordered system over the stored vectors; diagonalise $\bar F=\sum c_iF_i$; occupy the lowest orbitals to get $D_{k+1}$. With 8 stored vectors (all entries in $E_h$):

| $k$ | $E$ | $\lVert e_k\rVert$ | $\sqrt\lambda$ | Roothaan $\lVert e_k\rVert$ |
|---|---|---|---|---|
| 2 | −75.871535 | 5.09e−1 | 2.88e−1 | 2.18 |
| 5 | −75.983919 | 4.64e−3 | 1.60e−3 | 7.10e−1 |
| 6 | −75.983939 | 1.74e−3 | 3.12e−4 | 4.41e−1 |
| 12 | −75.983940 | 6.97e−9 | 1.27e−9 | 1.91e−2 |

The model error $\bar e$ is not the commutator of the mixture. Since $e$ is bilinear, expanding and using $\sum c_iF_i=\bar F$, $\sum c_iD_i=\bar D$, $\sum c_i=1$ gives

$$\sum_ic_i\,e(F_i-\bar F,D_i-\bar D)=\bar e-e(\bar F,\bar D)-e(\bar F,\bar D)+e(\bar F,\bar D)=\bar e-e(\bar F,\bar D).$$

The difference is of second order in the spread of the history. At $k=2$ its norm is $0.295\,E_h$, as large as $\sqrt\lambda=0.288\,E_h$, and $\bar D$ misses idempotency by 0.189 in the orthonormal basis. The linear model is poor there, and nothing above guarantees convergence from a distant start. Nor does $\sqrt\lambda$ bound the next error: $1.60\times10^{-3}$ at $k=5$ is followed by $1.74\times10^{-3}$.

## Removing the constraint: Anderson mixing

Consider a fixed-point problem $x=g(x)$ with residual $r=g(x)-x$. DIIS with the residual as error vector and mixing parameter $\beta$ reads $x_{k+1}=\sum c_i(x_i+\beta r_i)$. For two vectors put $c_0=\gamma_0$, $c_1=1-\gamma_0$; then $\bar r=r_1-\gamma_0(r_1-r_0)$, and $\gamma_0$ is free. In general set

$$c_0=\gamma_0,\qquad c_i=\gamma_i-\gamma_{i-1}\ (0<i<k),\qquad c_k=1-\gamma_{k-1}.$$

The sum telescopes to 1, and the inverse $\gamma_i=c_0+\dots+c_i$ shows that every allowed $c$ is reached once. Collecting the terms of each $\gamma_i$ in any sequence $v_i$,

$$\sum_{i=0}^kc_iv_i=v_k-\sum_{i=0}^{k-1}\gamma_i(v_{i+1}-v_i).$$

Let $\Delta X$ and $\Delta R$ have the consecutive differences as columns. Applying the identity to $r_i$ and to $x_i+\beta r_i$,

$$\gamma=\arg\min\|r_k-\Delta R\,\gamma\|,\qquad x_{k+1}=x_k+\beta r_k-(\Delta X+\beta\,\Delta R)\gamma .$$

This is Anderson mixing (type II). No linearity of $g$ was used, and the argument holds for any window of stored vectors. On the Fock map of water with $\beta=0.7$ and 4 vectors, the two forms agree over nine steps to $7.8\times10^{-14}\,E_h$.

Commutator DIIS is a modification of this scheme. Take $x=F^{\rm in}$, the matrix that was diagonalised, and $g(x)=F(D(F^{\rm in}))$. The update $\bar F=\sum c_iF_i=\sum c_i(x_i+r_i)$ has $\beta=1$. For the weights, $F^{\rm in}C_o=SC_o\varepsilon_o$ gives $F^{\rm in}DS=SC_o\varepsilon_oC_o^TS$, which is symmetric and so equals its transpose $SDF^{\rm in}$. Thus $e(F_i^{\rm in},D_i)=0$, and by linearity

$$e_i=e(F_i-F_i^{\rm in},D_i)=e(r_i,D_i).$$

The commutator keeps the occupied–virtual blocks of each residual, in that iterate's own orbitals and with one block's sign reversed, and drops the rest. The weights differ accordingly: on the history above the full residual gives $c=(-0.0218,\ 0.0387,\ 0.9830)$.

## Linear problems: GMRES

Let $r(x)=b-Mx$ with $M$ nonsingular of order $n$. GMRES defines $x^G_k$ as the minimiser of $\|b-Mx\|$ over $x_0+\mathcal K_k$, with the Krylov space $\mathcal K_k=\operatorname{span}\{r_0,Mr_0,\dots,M^{k-1}r_0\}$; the minimiser is unique because $M$ is nonsingular. Its residual is $r^G_k$.

The first step shows the mechanism. With $\beta\ne0$, $x_1=x_0+\beta r_0$ and $r_1=r_0-\beta Mr_0$. The average is $\bar x_1=x_0+c_1\beta r_0$ with $\bar r_1=r_0-c_1\beta Mr_0$. The product $c_1\beta$ runs over all reals, so this is the GMRES minimisation over $x_0+\mathcal K_1$, whatever $\beta$ is.

In general, $\sum c_i=1$ gives $\sum c_ir_i=b-M\bar x_k$ with $\bar x_k=\sum c_ix_i$: the model error is the true residual of the average. With full history, $\bar x_k$ ranges over $x_0+V_k$, $V_k=\operatorname{span}\{x_i-x_0,\ i\le k\}$. If $V_k=\mathcal K_k$, then

$$\bar x_k=x_k^G,\qquad x_{k+1}=x_k^G+\beta r_k^G .$$

The average is the GMRES iterate; the next DIIS iterate lies one mixing step beyond it.

The claim is that $V_k=\mathcal K_k$ in exact arithmetic provided $0<\|r_j^G\|<\|r_{j-1}^G\|$ for $j=1,\dots,k-1$. It holds for $V_1$. Suppose $V_j=\mathcal K_j$, of dimension $j$, and write $x_j^G-x_0=z=\sum_{m<j}\zeta_mM^mr_0$.

First, $M^jr_0\notin\mathcal K_j$. Otherwise $M\mathcal K_j\subseteq\mathcal K_j$, with equality since $M$ is nonsingular; then $r_0=Mz'$ for some $z'\in\mathcal K_j$ and $r_j^G=0$, which is excluded. Second, $\zeta_{j-1}\ne0$. Otherwise $z\in\mathcal K_{j-1}$ and $\|r^G_j\|\ge\|r^G_{j-1}\|$, also excluded. Now $x_{j+1}-x_0=z+\beta(r_0-Mz)$ lies in $\mathcal K_{j+1}$ and contains $M^jr_0$ with coefficient $-\beta\zeta_{j-1}\ne0$. Adding it to $\mathcal K_j$ gives $\mathcal K_{j+1}$, which completes the induction.

A definite symmetric part $(M+M^T)/2$ excludes stagnation. Optimality makes $r_j^G$ orthogonal to $M\mathcal K_j$. If step $j$ stagnates, uniqueness gives $r_j^G=r_{j-1}^G\in\mathcal K_j$, so $r=r^G_j$ obeys $r^TMr=0$, and definiteness forces $r=0$.

Under the same conditions three consequences follow. The averages $\bar x_k$ do not depend on $\beta$. The solution is reached in at most $n$ steps, since $\dim\mathcal K_k=k$ cannot exceed $n$, even when simple mixing diverges: for a random $6\times6$ matrix with spectral radius $\rho(1-M)=4.617$ the residual of the average is $1.14\times10^{-3}$ at $k=5$ and $2\times10^{-16}$ at $k=6$. A truncated history keeps every $x_i$ in $x_0+\mathcal K_i$ but searches a subset, so its $\|\bar r_k\|$ is no smaller than $\|r_k^G\|$.

If GMRES stagnates at step $j$, then $\bar x_j=\bar x_{j-1}$ and $x_{j+1}=x_j$. The bordered matrix acquires two equal columns; a least-squares solution still exists, but $V$ no longer grows and the iteration stays put. Take the cyclic shift $Mu_m=u_{m+1}$ of five unit vectors, $b=u_1$, $x_0=0$, $\beta=1$. Then $r_0=u_1$, $x_1=u_1$, $r_1=u_1-u_2$, and $\|\bar r\|^2=1+c_1^2$ is least at $c_1=0$, so $x_2=x_0+r_0=x_1$. Anderson mixing remains at residual $\sqrt2=1.4142$, while GMRES holds residual 1 through step 4 and solves the system at step 5.

## The SCF problem near its solution

Use the converged canonical orbitals as the fixed basis, assume a gap $\Delta_{ai}=\varepsilon_a-\varepsilon_i>0$, and work to first order in $\kappa$. Then $D=n+\delta D$ and $F=\varepsilon+\delta F$. With $\delta D_{bj}=\delta D_{jb}=\kappa_{bj}$, $\delta J_{ai}=2\sum(ai|bj)\kappa_{bj}$ and $\delta K_{ai}=\sum[(ab|ij)+(aj|ib)]\kappa_{bj}$, so $\delta F_{vo}=W\kappa$ with

$$W_{ai,bj}=4(ai|bj)-(ab|ij)-(aj|bi).$$

The commutator is $[\delta F,n]+[\varepsilon,\delta D]$, with elements $\delta F_{pq}(n_q-n_p)+(\varepsilon_p-\varepsilon_q)\delta D_{pq}$. Both terms vanish in the diagonal blocks, and

$$e_{vo}=A\kappa,\qquad A=\Delta+W,$$

where $\Delta$ is the diagonal matrix of gaps. At this order $\|\bar e\|^2=2\|\bar e_{vo}\|^2$, and the factor 2 does not affect $c$.

The new density commutes with $\bar F$, whose perturbation is $W\bar\kappa$ because $F$ is affine. The same commutator formula gives $W\bar\kappa+\Delta\kappa'=0$; the gap makes $\Delta$ invertible and keeps the occupation unchanged. Hence $\kappa'=-\Delta^{-1}W\bar\kappa=\bar\kappa-\Delta^{-1}A\bar\kappa$. In the variable $y=\Delta\kappa$, with $M=A\Delta^{-1}$,

$$y'=\bar y+\bar r,\qquad r=-My=-e_{vo}.$$

This is residual DIIS with $\beta=1$ and $b=0$. The theorem above applies if $A$ is nonsingular and GMRES does not stagnate, neither of which follows from the gap alone. Then, to first order, the averages $\bar\kappa$ and $\bar e$ of full-history commutator DIIS are those of GMRES for $A\kappa=0$, right-preconditioned by the orbital-energy gaps, which the diagonalisation supplies. The whole history must lie in the linear region, and the neglected terms of order $\|\kappa_0\|^2$ must stay small against the residual reached.

Roothaan iteration is the one-vector case, $r_k=(1-M)^kr_0$. $M$ is similar to the symmetric $\Delta^{-1/2}A\Delta^{-1/2}$, so its eigenvalues $\mu$ are real, and the linearised iteration converges from every start if and only if $|1-\mu|<1$, that is $0<\mu<2$. For water the gaps run from 0.70 to $22.26\,E_h$, yet $\mu$ lies in $[0.4811,\,1.5920]$ and $\rho(1-M)=0.5920$. The Roothaan errors at $k=11,12$ have ratio $1.912/3.219=0.594$, close to this value. The criterion is local: in aug-cc-pVDZ $\mu$ lies in $[0.48,\,1.65]$, yet Roothaan iteration from the core guess is still at $\|e\|\approx2\,E_h$ after 149 updates. The lowest eigenvalue of $(M+M^T)/2$ is $0.4711>0$, so GMRES cannot stagnate here.

Starting from $y_0=tu$ with $u$ a random unit vector and $t=5\times10^{-5}\,E_h$, the norms of the virtual–occupied error divided by $t$ are:

| $k$ | GMRES | DIIS $\bar e$ | Roothaan | $(1-M)^kr_0$ |
|---|---|---|---|---|
| 1 | 1.1181e−1 | 1.1181e−1 | 1.5044e−1 | 1.5044e−1 |
| 3 | 9.2326e−3 | 9.2332e−3 | 1.6155e−2 | 1.6154e−2 |
| 5 | 3.1621e−4 | 3.1621e−4 | 3.3346e−3 | 3.3342e−3 |

The largest vector deviation between DIIS and GMRES, relative to $t$, is $4.19\times10^{-5}$ at $t=2\times10^{-4}\,E_h$ and $1.05\times10^{-5}$ at $t=5\times10^{-5}\,E_h$. The ratio 4.000 is that of the two $t$, as a first-order equivalence requires.

## A linear case: the polarizability

Add a field, $h\to h+fz$, with $z$ along the twofold axis and $b_{ai}=z_{ai}$. The error gains $fb$, so stationarity gives $\kappa=-fA^{-1}b$. At a stationary point the electronic energy obeys $dE/df=2\operatorname{tr}Dz$, whose part linear in $f$ is $4b^T\kappa$. Therefore $\alpha_{zz}=-d^2E/df^2=4b^TA^{-1}b=4b^T\Delta^{-1}y$ with $My=b$. These coupled-perturbed equations are linear, so the theorem applies without approximation. Residual norms in atomic units, from $y_0=0$ with $\beta=1$, are listed below. The DIIS columns refer to the averages $\bar y_k$, the simple-mixing column to the iterates $y_k$:

| $k$ | GMRES | DIIS, full | DIIS, 3 vectors | simple mixing |
|---|---|---|---|---|
| 2 | 8.68154e−2 | 8.68154e−2 | 8.682e−2 | 1.638e−1 |
| 3 | 1.47360e−2 | 1.47360e−2 | 2.619e−2 | 1.049e−1 |
| 8 | 1.67331e−7 | 1.67331e−7 | 8.593e−5 | 6.432e−3 |

Three vectors are the full history up to $k=2$; the columns part at $k=3$, when $r_0$ is dropped. The result at RHF/6-31G is $\alpha_{zz}=4.4325\,a_0^3=0.6568$ Å$^3$, and a finite field of 0.001 au gives $4.4325\,a_0^3$. The digits describe this basis, not the molecule. Without polarisation and diffuse functions the value is far from converged: the RHF result rises to $6.75\,a_0^3$ in cc-pVTZ and $8.42\,a_0^3$ in aug-cc-pVTZ.

## Rounding

Independence of $\beta$ holds in exact arithmetic. If the residuals, scaled to unit length, form a matrix $R$, the eigenvalues of $R^TR$ are the squared singular values of $R$, so forming $B$ squares the condition number; an orthogonal least-squares solve of the Anderson form does not form it. At $k=8$ the condition number of $R$ is $1.0\times10^3$ for $\beta=1$, $2.1\times10^8$ for $\beta=0.5$ and $4.4\times10^{10}$ for $\beta=-0.7$. The largest $\|\bar x_k-x^G_k\|$ from the double-precision bordered solve is $1.4\times10^{-15}$, $6.8\times10^{-8}$ and $4.4\times10^{-6}$ au. Solving the same systems with 50 digits reduces the last two to $7.7\times10^{-15}$ and $3.3\times10^{-13}$ au, which locates the loss in forming and solving the Gram system.

A rough argument indicates the trend. The full-history residual is $r_k=(1-\beta M)\bar r_{k-1}$. Write it as $(1-\beta)\bar r_{k-1}+\beta(1-M)\bar r_{k-1}$. The first part is a combination of stored residuals; only the second can bring a new direction, and it is small for $M$ near the identity. The share of new direction in each column therefore tends to be smaller when $|1-\beta|/|\beta|$ is large. This ratio is 0, 1 and 2.4 for $\beta=1$, $0.5$ and $-0.7$, the order of the three condition numbers. No single column is close to dependent: the smallest sine between a new column and the span of the old ones is 0.11, 0.025 and 0.015, and the large condition numbers build up over all the columns. The ratio gives a trend, not a ranking of all values of $\beta$: $\beta=1.2$ gives a condition number of 33, below that of $\beta=1$, and $\beta=0.3$, with ratio 2.3, gives $1\times10^{11}$, above that of $\beta=-0.7$. The largest weights, 1.3, 39 and $3.8\times10^3$, follow the same order; the argument does not predict their size.

The gradient, the bordered solution, the two exact commutator identities and the Anderson and GMRES equivalences are tested in the numerical check that follows.

## Computed values

```
H2O RHF/6-31G: r = 0.96 Angstrom, angle = 104.5 deg
nao = 13, nocc = 5, nvir = 8, ov pairs = 40
core guess: |dE/dkappa| FD = 7.284901 Eh, 4|F_vo| = 7.284901 Eh
core guess: |e| = 2.575601 Eh, sqrt2 |grad|/4 = 2.575601 Eh
H2/STO-3G 0.74 Angstrom, e=0: E(sg^2) = -1.116759, E(su^2) = 0.462618 Eh
k  E_DIIS(Eh)  |e|  sqrt(lam)  |e|_Roothaan (Eh); 8 vectors
 0 -69.62015696 2.576e+00 2.576e+00 2.576e+00
 1 -70.82756288 2.376e+00 9.497e-01 2.376e+00
 2 -75.87153541 5.090e-01 2.884e-01 2.183e+00
 3 -75.97797242 9.770e-02 5.039e-02 1.649e+00
 4 -75.98373332 1.551e-02 8.649e-03 1.164e+00
 5 -75.98391932 4.643e-03 1.599e-03 7.101e-01
 6 -75.98393906 1.742e-03 3.119e-04 4.406e-01
 7 -75.98394028 1.612e-04 5.859e-05 2.591e-01
 8 -75.98394030 3.608e-05 8.304e-06 1.558e-01
 9 -75.98394030 3.601e-06 1.067e-06 9.161e-02
10 -75.98394030 2.513e-07 9.196e-08 5.458e-02
11 -75.98394030 2.609e-08 2.041e-08 3.219e-02
12 -75.98394030 6.974e-09 1.265e-09 1.912e-02
first k with |e|<1e-8: DIIS 12; Roothaan last k 40, |e| = 8.06e-09 Eh
E DIIS = -75.983940299 Eh, E pyscf = -75.983940299 Eh
k=2 B row (Eh^2):   6.633723  -4.311061   1.156386
k=2 B row (Eh^2):  -4.311061   5.643213  -0.644077
k=2 B row (Eh^2):   1.156386  -0.644077   0.259040
k=2 commutator c: -0.192593 0.003346 1.189247
k=2 lambda = 0.083196 Eh^2, sqrt = 0.288436 Eh
k=2 full Fock residual c: -0.021783 0.038734 0.983049
k=2 |Dbar^2-Dbar| = 0.18898, |ebar-e(Fbar,Dbar)| = 0.29472 Eh
Fock map, beta=0.7, 4 vectors, 9 steps: |DIIS-Anderson| = 7.8e-14 Eh
Delta range: 0.7044 to 22.2570 Eh
spectrum of M: 0.4811 to 1.5920, rho(1-M) = 0.5920
lowest eigenvalue of (M+M^T)/2 = 0.4711
y0=t u, |u|=1, t=5e-5 Eh; k |r|/t: GMRES, cDIIS, Roothaan, (1-M)^k
0 8.36110e-01 8.36111e-01 8.36111e-01 8.36110e-01
1 1.11812e-01 1.11813e-01 1.50440e-01 1.50440e-01
2 2.51373e-02 2.51445e-02 4.49320e-02 4.49310e-02
3 9.23261e-03 9.23318e-03 1.61552e-02 1.61544e-02
4 1.72304e-03 1.72304e-03 7.25607e-03 7.25530e-03
5 3.16208e-04 3.16208e-04 3.33463e-03 3.33416e-03
deviation/t: 4.19e-05 (t=2e-4), 1.05e-05 (t=5e-5), ratio 4.000
beta=-0.7: cond(scaled R)=4.4e+10, max|c|=3.8e+03, |xbar-xG| 50 dig 3.3e-13, double 4.4e-06 au
beta=0.5: cond(scaled R)=2.1e+08, max|c|=3.9e+01, |xbar-xG| 50 dig 7.7e-15, double 6.8e-08 au
beta=1.0: cond(scaled R)=1.0e+03, max|c|=1.3e+00, |xbar-xG| 50 dig 1.4e-15, double 1.4e-15 au
CPHF (au) k |r|: GMRES, DIIS full, DIIS 3 vec, simple; alpha_k
0 9.66654e-01 9.66654e-01 9.667e-01 9.667e-01 0.000000
1 4.16120e-01 4.16120e-01 4.161e-01 4.164e-01 3.244531
2 8.68154e-02 8.68154e-02 8.682e-02 1.638e-01 4.259516
3 1.47360e-02 1.47360e-02 2.619e-02 1.049e-01 4.423793
4 2.81631e-03 2.81631e-03 7.293e-03 5.283e-02 4.431553
5 4.08807e-04 4.08807e-04 2.004e-03 3.330e-02 4.432437
6 4.89227e-05 4.89227e-05 9.908e-04 1.835e-02 4.432503
7 2.22102e-06 2.22102e-06 2.580e-04 1.126e-02 4.432511
8 1.67331e-07 1.67331e-07 8.593e-05 6.432e-03 4.432512
alpha_zz = 4.432512 a0^3 = 0.65683 Angstrom^3
finite field (0.001 au): alpha_zz = 4.43252 a0^3
random 6x6: rho(1-M) = 4.617, |r| at k=5: 1.14e-03, k=6: 2.0e-16
cyclic 5x5: GMRES |r_4| = 1.000, |r_5| = 0.0e+00; Anderson |r(x_9)| = 1.4142
```
